# Mutual locking of two oscillators with symmetric, delayed coupling: verification in Python

```python
"""Mutual locking of two oscillators with symmetric, phase-delayed coupling.

Result under test: the phase equations
    phi1' = w1 + K sin(phi2 - phi1 - beta)
    phi2' = w2 + K sin(phi1 - phi2 - beta)
lock only if |w1 - w2| <= 2 K |cos(beta)|.
K: coupling rate, beta: coupling phase delay, w1, w2: free angular frequencies,
psi = phi1 - phi2, mismatch = w1 - w2, edge = 2 K |cos(beta)|.
The amplitude model behind these equations has power-relaxation parameter
gamma, frequency-shift ratio nu, bare coupling lam and bare phase delay delta.
In the device example, time is in microseconds and angular rates in rad/us.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp

TWO_PI = 2 * np.pi


def mean_drift(rate, start, gap, t_max, method="DOP853"):
    """Mean growth rate of gap over five whole turns (zero if it stays bounded)."""
    gap0 = gap(start)

    def after_two(t, y):
        return abs(gap(y) - gap0) - 2 * TWO_PI

    def after_seven(t, y):
        return abs(gap(y) - gap0) - 7 * TWO_PI

    after_seven.terminal = True
    sol = solve_ivp(rate, (0, t_max), start, method=method, rtol=1e-9,
                    atol=1e-11, events=(after_two, after_seven))
    assert sol.success
    final = sol.y[:, -1]
    if len(sol.t_events[1]) == 0:
        assert len(sol.t_events[0]) == 0
        return 0.0, final
    duration = sol.t_events[1][0] - sol.t_events[0][0]
    return np.sign(gap(final) - gap0) * 5 * TWO_PI / duration, final


def phase_rates(w1, w2, K, beta):
    def rate(t, phi):
        return np.array([w1 + K * np.sin(phi[1] - phi[0] - beta),
                         w2 + K * np.sin(phi[0] - phi[1] - beta)])
    return rate


# Original phase equations, just inside and just outside the claimed edge
worst_beat_error = 0.0
for beta_test in (0.0, 0.8, 2.5, -1.2):
    edge_test = 2 * abs(np.cos(beta_test))
    for sign in (1, -1):
        for ratio in (0.98, 1.02):
            miss = sign * ratio * edge_test
            rate = phase_rates(0.3 + miss / 2, 0.3 - miss / 2, 1.0, beta_test)
            drift, final = mean_drift(rate, np.array([0.4, 0.0]),
                                      lambda y: y[0] - y[1], 600 / abs(miss))
            if ratio < 1:
                v = rate(0, final)
                assert drift == 0 and abs(v[0] - v[1]) < 1e-6
                psi = final[0] - final[1]
                assert np.cos(beta_test) * np.cos(psi) > 0
                common = 0.3 - np.sin(beta_test) * np.cos(psi)
                assert abs(v.mean() - common) < 1e-6
                h = 1e-5
                up = rate(0, final + np.array([h, 0]))
                down = rate(0, final - np.array([h, 0]))
                slope = ((up[0] - up[1]) - (down[0] - down[1])) / (2 * h)
                assert abs(-slope - np.sqrt(edge_test**2 - miss**2)) < 1e-5
            else:
                expected = sign * np.sqrt(miss**2 - edge_test**2)
                error = abs(drift / expected - 1)
                worst_beat_error = max(worst_beat_error, error)
                assert error < 1e-5

# With cos(beta) = 0 even a small mismatch drifts freely
drift, _ = mean_drift(phase_rates(0.025, -0.025, 1.0, np.pi / 2),
                      np.array([0.4, 0.0]), lambda y: y[0] - y[1], 12000)
assert abs(drift / 0.05 - 1) < 1e-5

# Device example: rough model inputs
mean_mhz, delay_ns, gamma_mhz = 300.0, 1.0, 5.0
nu, lam_mhz, linewidth_mhz = 2.0, 0.2, 0.1
asymmetry = 0.1
w_mean, gamma, lam = TWO_PI * np.array([mean_mhz, gamma_mhz, lam_mhz])
delay = delay_ns * 1e-3
delta = w_mean * delay
K = lam * np.sqrt(1 + nu**2)
beta = delta - np.arctan(nu)
edge = 2 * K * abs(np.cos(beta))


def amplitude_rates(miss, phase_delay):
    """Rates of the two amplitudes and psi, without the weak-coupling step."""
    def rate(t, y):
        r1, r2, psi = y
        x1, x2 = -psi - phase_delay, psi - phase_delay
        dr1 = -gamma * (r1**2 - 1) * r1 + lam * r2 * np.cos(x1)
        dr2 = -gamma * (r2**2 - 1) * r2 + lam * r1 * np.cos(x2)
        dpsi = (miss + nu * gamma * (r1**2 - r2**2)
                + lam * (r2 / r1 * np.sin(x1) - r1 / r2 * np.sin(x2)))
        return np.array([dr1, dr2, dpsi])
    return rate


def full_edge(phase_delay, slow_delay=0.0):
    """Largest mismatch with a steady locked state of the amplitude model.

    A nonzero slow_delay lets the phase delay follow the locked frequency.
    """
    psi = np.linspace(0, TWO_PI, 40001)
    ratio, shift = np.ones_like(psi), np.zeros_like(psi)
    for _ in range(40):
        d = phase_delay + shift * slow_delay
        x1, x2 = -psi - d, psi - d
        p1 = 1 + lam / gamma * ratio * np.cos(x1)
        p2 = 1 + lam / gamma / ratio * np.cos(x2)
        f1 = nu * gamma * (p1 - 1) + lam * ratio * np.sin(x1)
        f2 = nu * gamma * (p2 - 1) + lam / ratio * np.sin(x2)
        new_ratio, new_shift = np.sqrt(p2 / p1), (f1 + f2) / 2
        change = np.max(np.abs(new_ratio - ratio))
        ratio, shift = new_ratio, new_shift
    assert change < 1e-12
    return np.max(f2 - f1)


# Time evolution of the amplitude model against the phase-model prediction
start = np.array([1.0, 1.0, 0.3])
drift_in, final_in = mean_drift(amplitude_rates(0.97 * edge, delta), start,
                                lambda y: y[2], 600 / edge, "LSODA")
assert drift_in == 0
assert abs(amplitude_rates(0.97 * edge, delta)(0, final_in)[2]) < 1e-5 * edge
drift_out, _ = mean_drift(amplitude_rates(1.2 * edge, delta), start,
                          lambda y: y[2], 600 / edge, "LSODA")
beat_out = edge * np.sqrt(1.2**2 - 1)
# Finite amplitude response enters at second order in lam/gamma
assert abs(drift_out / beat_out - 1) < 0.05

# Correction of the edge by the amplitude response
edge_amplitude = full_edge(delta)
edge_delay = full_edge(delta, delay)
shift_found = edge_amplitude / edge - 1
shift_formula = (lam / gamma * np.sin(delta))**2 / (2 * np.cos(beta)**2)
assert abs(shift_found / shift_formula - 1) < 0.05

# Residual locking where the phase model predicts none
delta_null = np.pi / 2 + np.arctan(nu)
residual = full_edge(delta_null)
residual_formula = K * lam / gamma * abs(np.sin(delta_null))
# The next order is a relative correction of about 1.3 lam/gamma here
assert abs(residual / residual_formula - 1) < 3 * lam / gamma
null_rate = amplitude_rates(0.5 * residual, delta_null)
null_run = solve_ivp(null_rate, (0, 1000), start, method="LSODA",
                     rtol=1e-9, atol=1e-11)
assert null_run.success
assert abs(null_rate(0, null_run.y[:, -1])[2]) < 1e-3 * residual

# Unequal couplings K(1+e), K(1-e): largest value of the coupling term
psi_grid = np.linspace(0, TWO_PI, 40001)
edge_asym = np.max(K * ((1 + asymmetry) * np.sin(psi_grid + beta)
                        + (1 - asymmetry) * np.sin(psi_grid - beta)))
asym_formula = 2 * K * np.sqrt(np.cos(beta)**2
                               + (asymmetry * np.sin(beta))**2)
assert abs(edge_asym / asym_formula - 1) < 1e-7

# Independent white frequency noise: psi diffuses with twice the single constant
diffusion = 2 * np.pi * linewidth_mhz


def noisy_beat(miss):
    """Mean psi rate from Fourier modes of the stationary distribution."""
    cutoff = 80
    size = 2 * cutoff + 1
    matrix = np.zeros((size, size), complex)
    source = np.zeros(size, complex)
    for row, n in enumerate(range(-cutoff, cutoff + 1)):
        if n == 0:
            matrix[row, row] = source[row] = 1
            continue
        matrix[row, row] = miss - 1j * diffusion * n
        if row > 0:
            matrix[row, row - 1] = -edge / 2j
        if row < size - 1:
            matrix[row, row + 1] = edge / 2j
    modes = np.linalg.solve(matrix, source)
    return miss + edge * modes[cutoff + 1].imag


miss_in, miss_out = TWO_PI * 0.4, TWO_PI * 0.8
noise_results = []
for miss in (miss_in, edge, miss_out):
    beat = noisy_beat(miss)
    order = miss / diffusion
    bessel = mp.besseli(mp.mpc(0, order), edge / diffusion)
    reference = float(diffusion / mp.pi * mp.sinh(mp.pi * order)
                      / abs(bessel)**2)
    assert abs(beat / reference - 1) < 1e-6
    noise_results.append(beat / TWO_PI)

# Locked and drifting cases of the device, checked in the phase equations
psi_lock = np.arcsin(miss_in / (2 * K * np.cos(beta)))
offset_lock = -K * np.sin(beta) * np.cos(psi_lock)
lock_rate = np.sqrt(edge**2 - miss_in**2)
v_lock = phase_rates(miss_in / 2, -miss_in / 2, K, beta)(0, [psi_lock, 0.0])
assert np.allclose(v_lock, offset_lock, rtol=0, atol=1e-10)
device_drift, _ = mean_drift(phase_rates(miss_out / 2, -miss_out / 2, K, beta),
                             np.array([0.4, 0.0]), lambda y: y[0] - y[1], 200)
beat_free = np.sqrt(miss_out**2 - edge**2)
assert abs(device_drift / beat_free - 1) < 1e-5

print(f"mean frequency: {mean_mhz:.1f} MHz")
print(f"line delay: {delay_ns:.2f} ns")
print(f"gamma/2pi: {gamma_mhz:.2f} MHz")
print(f"amplitude relaxation time 1/(2 gamma): {1e3/(2*gamma):.2f} ns")
print(f"frequency-shift ratio nu: {nu:.2f} (dimensionless)")
print(f"bare coupling lam/2pi: {lam_mhz:.3f} MHz")
print(f"lam/gamma: {lam/gamma:.4f} (dimensionless)")
print(f"bare phase delay delta: {np.degrees(delta):.2f} deg")
print(f"arctan(nu): {np.degrees(np.arctan(nu)):.2f} deg")
print(f"effective phase delay beta: {np.degrees(beta):.2f} deg")
print(f"cos(beta): {np.cos(beta):.5f} (dimensionless)")
print(f"effective coupling K/2pi: {K/TWO_PI:.5f} MHz")
print(f"largest possible edge 2K/2pi: {2*K/TWO_PI:.5f} MHz")
print(f"locking edge: {edge/TWO_PI:.5f} MHz")
print(f"locking edge, angular: {edge:.4f} rad/us")
print(f"locked case, mismatch: {miss_in/TWO_PI:.3f} MHz")
print(f"locked case, phase-model psi: {np.degrees(psi_lock):.2f} deg")
print(f"locked case, phase-model common minus mean: {offset_lock/TWO_PI:.5f} MHz")
print(f"locked case, phase-model relaxation time: {1/lock_rate:.4f} us")
print(f"drifting case, mismatch: {miss_out/TWO_PI:.3f} MHz")
print(f"drifting case, noiseless beat: {beat_free/TWO_PI:.5f} MHz")
print(f"phase-equation worst relative beat error: {worst_beat_error:.1e}")
print(f"amplitude-model beat at 1.2 edge: {drift_out/TWO_PI:.5f} MHz")
print(f"phase-model beat at 1.2 edge: {beat_out/TWO_PI:.5f} MHz")
print(f"edge change, amplitude response: {100*shift_found:.4f} %")
print(f"same change, leading formula: {100*shift_formula:.4f} %")
print(f"edge change, amplitude and slow delay: {100*(edge_delay/edge-1):.4f} %")
print(f"coupling asymmetry e: {100*asymmetry:.1f} %")
print(f"phase-model edge change, coupling asymmetry: {100*(edge_asym/edge-1):.4f} %")
print(f"residual edge at beta=90 deg: {residual/TWO_PI:.5f} MHz")
print(f"same residual, leading formula: {residual_formula/TWO_PI:.5f} MHz")
print(f"free linewidth, full width: {linewidth_mhz:.3f} MHz")
print(f"psi diffusion constant: {diffusion:.4f} rad^2/us")
print(f"edge/diffusion: {edge/diffusion:.3f} (dimensionless)")
print(f"noisy mean beat at 0.4 MHz mismatch: {noise_results[0]:.6f} MHz")
print(f"mean time per net slip there: {1/noise_results[0]:.2f} us")
print(f"noisy mean beat at the edge: {noise_results[1]:.5f} MHz")
print(f"noisy mean beat at 0.8 MHz mismatch: {noise_results[2]:.5f} MHz")
for scan_ns in (0.6, 1.0, 1.42, 2.4):
    scan_delta = w_mean * scan_ns * 1e-3
    scan_beta = scan_delta - np.arctan(nu)
    scan_edge = 2 * K * abs(np.cos(scan_beta)) / TWO_PI
    scan_full = full_edge(scan_delta, scan_ns * 1e-3) / TWO_PI
    print(f"delay {scan_ns:.2f} ns: beta {np.degrees(scan_beta):.2f} deg, "
          f"edge {scan_edge:.5f} MHz, amplitude model {scan_full:.5f} MHz")
print("tests ok")
```

Output:

```
mean frequency: 300.0 MHz
line delay: 1.00 ns
gamma/2pi: 5.00 MHz
amplitude relaxation time 1/(2 gamma): 15.92 ns
frequency-shift ratio nu: 2.00 (dimensionless)
bare coupling lam/2pi: 0.200 MHz
lam/gamma: 0.0400 (dimensionless)
bare phase delay delta: 108.00 deg
arctan(nu): 63.43 deg
effective phase delay beta: 44.57 deg
cos(beta): 0.71245 (dimensionless)
effective coupling K/2pi: 0.44721 MHz
largest possible edge 2K/2pi: 0.89443 MHz
locking edge: 0.63724 MHz
locking edge, angular: 4.0039 rad/us
locked case, mismatch: 0.400 MHz
locked case, phase-model psi: 38.88 deg
locked case, phase-model common minus mean: -0.24429 MHz
locked case, phase-model relaxation time: 0.3208 us
drifting case, mismatch: 0.800 MHz
drifting case, noiseless beat: 0.48366 MHz
phase-equation worst relative beat error: 2.8e-09
amplitude-model beat at 1.2 edge: 0.42278 MHz
phase-model beat at 1.2 edge: 0.42270 MHz
edge change, amplitude response: 0.1434 %
same change, leading formula: 0.1426 %
edge change, amplitude and slow delay: 0.1583 %
coupling asymmetry e: 10.0 %
phase-model edge change, coupling asymmetry: 0.4839 %
residual edge at beta=90 deg: 0.00843 MHz
same residual, leading formula: 0.00800 MHz
free linewidth, full width: 0.100 MHz
psi diffusion constant: 0.6283 rad^2/us
edge/diffusion: 6.372 (dimensionless)
noisy mean beat at 0.4 MHz mismatch: 0.026387 MHz
mean time per net slip there: 37.90 us
noisy mean beat at the edge: 0.27304 MHz
noisy mean beat at 0.8 MHz mismatch: 0.51144 MHz
delay 0.60 ns: beta 1.37 deg, edge 0.89417 MHz, amplitude model 0.89476 MHz
delay 1.00 ns: beta 44.57 deg, edge 0.63724 MHz, amplitude model 0.63825 MHz
delay 1.42 ns: beta 89.93 deg, edge 0.00117 MHz, amplitude model 0.01111 MHz
delay 2.40 ns: beta 195.77 deg, edge 0.86078 MHz, amplitude model 0.86157 MHz
tests ok
```
